# The free-carrier loss of a π phase shift: a program that tests the result

```python
# RESULT UNDER TEST
# Drude carriers that shift the phase of a guided wave by pi also absorb
#     loss = 20*pi*log10(e) / (omega*tau) = 27.3 / (omega*tau) decibels,
# to first order in the carrier permittivity, for one common scattering time.
# Density, mass, modal overlap and device length cancel.
#
# omega: angular frequency; tau: scattering time; N: carrier density;
# m: conductivity mass in electron masses; k0: vacuum wavenumber;
# beta: propagation constant; overlap: fraction of integral E^2 in the layer.
# Drude algebra uses atomic units; the slab mode solver uses nm.
# Time factor exp(-i omega t), so a positive imaginary permittivity absorbs.

import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.sparse.linalg import eigs

BOHR_CM = const.physical_constants["Bohr radius"][0] * 100
TIME_AU = const.physical_constants["atomic unit of time"][0]
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
DB_PER_NEPER_POWER = 10 * np.log10(np.e)
COST = 2 * np.pi * DB_PER_NEPER_POWER


def drude(density_au, mass, omega_au, tau_au):
    """Carrier contribution to the relative permittivity."""
    return -4 * np.pi * density_au / mass / (omega_au**2 + 1j * omega_au / tau_au)


# ---------------- example inputs (rough typical silicon values) -------------
wavelength = 1550.0          # nm
n_core, n_clad = 3.48, 1.44
core_width, layer_width = 220.0, 40.0   # nm
density = 5e17               # cm^-3
mass_long, mass_trans = 0.92, 0.19
tau_fs = 7.0
temperature = 300.0          # K

mass = 3 / (1 / mass_long + 2 / mass_trans)
k0 = 2 * np.pi / wavelength  # nm^-1
omega_si = 2 * np.pi * const.c / (wavelength * 1e-9)
omega = omega_si * TIME_AU
tau = tau_fs * 1e-15 / TIME_AU
omega_tau = omega * tau
photon_ev = omega * HARTREE_EV


def carriers(density_cm3, wt=omega_tau, carrier_mass=mass):
    return drude(density_cm3 * BOHR_CM**3, carrier_mass, omega, wt / omega)


# ---------------- Drude response from the equation of motion ----------------
for wt in (0.5, 2.0, omega_tau):
    start = 2 * np.pi * np.ceil(30 * wt / (2 * np.pi))
    times = start + 2 * np.pi * np.arange(256) / 256
    motion = solve_ivp(lambda t, y: [y[1], -np.cos(t) - y[1] / wt],
                       (0, times[-1]), [0.0, 0.0], method="DOP853",
                       t_eval=times, rtol=1e-10, atol=1e-12)
    assert motion.success
    amplitude = 2 * np.mean(motion.y[0] * np.exp(1j * times))
    # Unit frequency and mass, with 4 pi N = 1.
    assert abs(-amplitude - drude(1 / (4 * np.pi), 1.0, 1.0, wt)) < 1e-6

# Conversion check: plasma frequency squared from SI constants.
plasma_si = density * 1e6 * const.e**2 / (const.epsilon_0 * mass * const.m_e)
plasma_au = 4 * np.pi * density * BOHR_CM**3 / mass
assert abs(plasma_si * TIME_AU**2 / plasma_au - 1) < 1e-7

# ---------------- slab guide by diagonalization -----------------------------
step = 2.0
half_domain = core_width / 2 + 800
x = np.arange(-half_domain + step / 2, half_domain, step)
eps_guide = np.where(abs(x) < core_width / 2, n_core**2, n_clad**2)


def solve_mode(delta_eps):
    """Complex beta and field of the fundamental TE mode."""
    main = k0**2 * (eps_guide + delta_eps) - 2 / step**2
    side = np.full(len(x) - 1, 1 / step**2)
    matrix = diags([side, main, side], [-1, 0, 1], format="csc", dtype=complex)
    value, field = eigs(matrix, k=1, sigma=k0**2 * n_core**2,
                        v0=np.ones(len(x), dtype=complex))
    return np.sqrt(value[0]), field[:, 0]


beta0, field0 = solve_mode(np.zeros(len(x)))
weight = abs(field0)**2 / np.sum(abs(field0)**2)


def slab_condition(index):
    u = k0 * np.sqrt(n_core**2 - index**2)
    w = k0 * np.sqrt(index**2 - n_clad**2)
    return u * np.tan(u * core_width / 2) - w


index_analytic = brentq(slab_condition, n_clad + 1e-9, n_core - 1e-9)
index_mode = beta0.real / k0
assert abs(index_mode - index_analytic) < 1e-3   # finite grid step


def region(low, high):
    return ((x > low) & (x < high)).astype(float)


def pi_shift(delta_eps):
    """Length in nm and loss in dB when the phase differs by pi."""
    beta, _ = solve_mode(delta_eps)
    length = np.pi / abs((beta - beta0).real)
    loss = -20 * np.log10(abs(np.exp(1j * beta * length)))
    return length, loss


def strength(density_cm3):
    """Size of the neglected higher orders, relative to first order."""
    return 4 * np.pi * density_cm3 * BOHR_CM**3 / (mass * omega**2 * n_core**2)


layer = region(-layer_width / 2, layer_width / 2)
core = region(-core_width / 2, core_width / 2)
graded = core * np.exp(-((x - 30) / 50)**2)
cases = [("central layer", density, layer, omega_tau),
         ("central layer", 10 * density, layer, omega_tau),
         ("whole core", density, core, omega_tau),
         ("edge layer", density, region(70, 110), omega_tau),
         ("graded profile", density, graded, omega_tau),
         ("central layer", density, layer, 2.0),
         ("central layer", density, layer, 0.5)]
case_results = []
for name, case_density, profile, wt in cases:
    delta = carriers(case_density, wt)
    length, loss = pi_shift(delta * profile)
    overlap_case = np.sum(weight * profile)
    first_order = k0**2 * overlap_case * delta / (2 * beta0.real)
    tolerance = 5 * strength(case_density)   # second order in permittivity
    assert abs(length * abs(first_order.real) / np.pi - 1) < tolerance
    assert abs(loss * wt / COST - 1) < tolerance
    case_results.append((name, case_density, wt, overlap_case, length, loss))

# ---------------- two species with different scattering times ---------------
hole_mass, hole_tau_fs = 0.4, 20.0   # rough
hole_wt = omega_si * hole_tau_fs * 1e-15
electron_eps = carriers(density)
hole_eps = carriers(density, hole_wt, hole_mass)
left, right = region(-110, 0), region(40, 110)
_, mixed_loss = pi_shift(electron_eps * left + hole_eps * right)
mixed_sum = (np.sum(weight * left) * electron_eps
             + np.sum(weight * right) * hole_eps)
mixed_formula = COST * mixed_sum.imag / abs(mixed_sum.real)
assert abs(mixed_loss / mixed_formula - 1) < 5 * strength(density)
assert abs(mixed_loss / (COST / omega_tau) - 1) > 0.05

# ---------------- leading correction from the exact bulk index --------------
for wt in (0.5, 2.0, omega_tau):
    s, small = 1 / wt, 1e-3
    root = np.sqrt(1 - small * (1 - 1j * s))
    deviation = root.imag / (1 - root.real) * wt - 1
    assert abs(deviation / (small * (1 + s**2) / 4) - 1) < 0.02

# ---------------- example and omitted effects -------------------------------
delta = carriers(density)
bulk_index = np.sqrt(n_core**2 + delta)
delta_n = bulk_index.real - n_core
absorption = 2 * k0 * bulk_index.imag * 1e7       # cm^-1
overlap = np.sum(weight * layer)
core_overlap = np.sum(weight * core)
length_formula = np.pi * 2 * beta0.real / (k0**2 * overlap * abs(delta.real))
length_exact, loss_exact = case_results[0][4:]
loss_formula = COST / omega_tau

# Rough measured coefficients for electrons in silicon near this wavelength.
index_coefficient, absorption_coefficient = 9e-22, 9e-18   # cm^3, cm^2
measured_wt = 2 * k0 * 1e7 * index_coefficient / absorption_coefficient
dc_mobility = 400.0                                        # cm^2/Vs, rough
dc_tau = mass * const.m_e * dc_mobility * 1e-4 / const.e
injection_eps = electron_eps + hole_eps
injection_loss = COST * injection_eps.imag / abs(injection_eps.real)
whole_core_loss = loss_formula * core_overlap / overlap
wall_db_cm = 2.0                                           # rough
wall_loss = wall_db_cm * length_exact * 1e-7
thermo_optic = 2e-4                                        # K^-1, rough
index_per_kelvin = core_overlap * n_core * thermo_optic / index_mode
heating_for_pi = np.pi / (k0 * length_exact * index_per_kelvin)
hot_temperature = 350.0
hot_loss = loss_formula * hot_temperature / temperature

static_eps = 11.7
charge = const.e * density * 1e6
width_m = layer_width * 1e-9
field_max = charge * width_m / (static_eps * const.epsilon_0)   # V/m
bending = field_max * width_m / 2
breakdown = 0.7                                                # MV/cm, rough
chi3 = 2e-19                                                   # m^2/V^2, rough
kerr_index = 3 * chi3 * (field_max**2 / 3) / (2 * n_core)
gap_ev, tunnel_mass = 1.12, 0.2                                # rough
tunnel_exponent = (4 * np.sqrt(2 * tunnel_mass * const.m_e)
                   * (gap_ev * const.e)**1.5
                   / (3 * const.e * const.hbar * field_max))
dos_mass = (36 * mass_long * mass_trans**2)**(1 / 3)
band_density = 2 * (dos_mass * const.m_e * const.k * temperature
                    / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
thermal_ev = const.k * temperature / const.e

print(f"Cost constant 20 pi log10(e): {COST:.4f} dB")
print(f"Wavelength: {wavelength:.0f} nm; photon energy: {photon_ev:.4f} eV")
print(f"Core, cladding index (rough): {n_core:.2f}, {n_clad:.2f}")
print(f"Core, layer width: {core_width:.0f}, {layer_width:.0f} nm")
print(f"Electron density: {density:.1e} cm^-3")
print(f"Long., trans. mass (rough): {mass_long}, {mass_trans} m_e")
print(f"Conductivity mass: {mass:.4f} m_e")
print(f"Optical scattering time (rough): {tau_fs:.1f} fs")
print(f"hbar/tau: {photon_ev / omega_tau:.4f} eV")
print(f"omega tau: {omega_tau:.3f}")
print(f"Re, Im carrier permittivity: {delta.real:.4e}, {delta.imag:.4e}")
print(f"Bulk index change: {delta_n:.4e}")
print(f"Bulk power absorption: {absorption:.3f} cm^-1")
print(f"Mode index, grid and analytic: {index_mode:.4f}, {index_analytic:.4f}")
print(f"Layer overlap, core overlap: {overlap:.4f}, {core_overlap:.4f}")
print(f"Pi length, first order: {length_formula * 1e-6:.4f} mm")
print(f"Pi length, complex mode: {length_exact * 1e-6:.4f} mm")
print(f"Pi loss, formula: {loss_formula:.4f} dB")
print(f"Pi loss, complex mode: {loss_exact:.4f} dB")
print(f"Power transmitted, formula: {np.exp(-2*np.pi/omega_tau):.4f}")
print("Cases: density cm^-3; omega tau; overlap; length mm; loss dB")
for name, n_case, wt, gam, length, loss in case_results:
    print(f"  {name}: {n_case:.1e}; {wt:.3f}; {gam:.4f}; "
          f"{length * 1e-6:.4f}; {loss:.4f}")
print(f"Two-species guide, mode and rule: {mixed_loss:.4f}, "
      f"{mixed_formula:.4f} dB")
print(f"Rough measured index coefficient: {index_coefficient:.0e} cm^3")
print(f"Rough measured absorption coeff.: {absorption_coefficient:.0e} cm^2")
print(f"Implied scattering time: {measured_wt / omega_si * 1e15:.1f} fs")
print(f"Implied pi loss: {COST / measured_wt:.1f} dB")
print(f"Rough dc mobility: {dc_mobility:.0f} cm^2/Vs")
print(f"dc scattering time: {dc_tau * 1e15:.0f} fs")
print(f"Pi loss if dc time were used: {COST/(omega_si*dc_tau):.2f} dB")
print(f"Photon energy / thermal energy: {photon_ev / thermal_ev:.1f}")
print(f"Hole mass, time (rough): {hole_mass} m_e, {hole_tau_fs:.0f} fs")
print(f"Pi loss with equal hole density: {injection_loss:.2f} dB")
print(f"Loss with whole core doped, same length: {whole_core_loss:.1f} dB")
print(f"Wall loss at rough {wall_db_cm:.0f} dB/cm: {wall_loss:.2f} dB")
print(f"Thermo-optic coefficient (rough): {thermo_optic:.0e} K^-1")
print(f"Heating that gives the same pi phase: {heating_for_pi:.2f} K")
print(f"Loss at {hot_temperature:.0f} K if rate follows T: {hot_loss:.2f} dB")
print(f"Peak emptying field: {field_max * 1e-8:.3f} MV/cm")
print(f"Rough breakdown field: {breakdown:.1f} MV/cm")
print(f"Band bending within emptied layer: {bending:.3f} eV")
print(f"Kerr/carrier index in layer only, light along field: {kerr_index / abs(delta_n):.3f}")
print(f"Tunnelling exponent (rough gap {gap_ev} eV, mass {tunnel_mass} m_e): "
      f"{tunnel_exponent:.0f}")
print(f"Density / band density at {temperature:.0f} K: "
      f"{density / band_density:.4f}")
print("all tests passed")
```

It prints:

```
Cost constant 20 pi log10(e): 27.2875 dB
Wavelength: 1550 nm; photon energy: 0.7999 eV
Core, cladding index (rough): 3.48, 1.44
Core, layer width: 220, 40 nm
Electron density: 5.0e+17 cm^-3
Long., trans. mass (rough): 0.92, 0.19 m_e
Conductivity mass: 0.2583 m_e
Optical scattering time (rough): 7.0 fs
hbar/tau: 0.0940 eV
omega tau: 8.507
Re, Im carrier permittivity: -4.1142e-03, 4.8364e-04
Bulk index change: -5.9117e-04
Bulk power absorption: 5.635 cm^-1
Mode index, grid and analytic: 2.8514, 2.8514
Layer overlap, core overlap: 0.1886, 0.8110
Pi length, first order: 5.6954 mm
Pi length, complex mode: 5.6955 mm
Pi loss, formula: 3.2077 dB
Pi loss, complex mode: 3.2076 dB
Power transmitted, formula: 0.4778
Cases: density cm^-3; omega tau; overlap; length mm; loss dB
  central layer: 5.0e+17; 8.507; 0.1886; 5.6955; 3.2076
  central layer: 5.0e+18; 8.507; 0.1886; 0.5697; 3.2069
  whole core: 5.0e+17; 8.507; 0.8110; 1.3246; 3.2079
  edge layer: 5.0e+17; 8.507; 0.1059; 10.1475; 3.2075
  graded profile: 5.0e+17; 8.507; 0.3676; 2.9227; 3.2077
  central layer: 5.0e+17; 2.000; 0.1886; 7.0223; 13.6434
  central layer: 5.0e+17; 0.500; 0.1886; 28.0882; 54.5737
Two-species guide, mode and rule: 2.6587, 2.6587 dB
Rough measured index coefficient: 9e-22 cm^3
Rough measured absorption coeff.: 9e-18 cm^2
Implied scattering time: 6.7 fs
Implied pi loss: 3.4 dB
Rough dc mobility: 400 cm^2/Vs
dc scattering time: 59 fs
Pi loss if dc time were used: 0.38 dB
Photon energy / thermal energy: 30.9
Hole mass, time (rough): 0.4 m_e, 20 fs
Pi loss with equal hole density: 2.38 dB
Loss with whole core doped, same length: 13.8 dB
Wall loss at rough 2 dB/cm: 1.14 dB
Thermo-optic coefficient (rough): 2e-04 K^-1
Heating that gives the same pi phase: 0.69 K
Loss at 350 K if rate follows T: 3.74 dB
Peak emptying field: 0.309 MV/cm
Rough breakdown field: 0.7 MV/cm
Band bending within emptied layer: 0.619 eV
Kerr/carrier index in layer only, light along field: 0.047
Tunnelling exponent (rough gap 1.12 eV, mass 0.2 m_e): 117
Density / band density at 300 K: 0.0182
all tests passed
```
